Why SiC polytypes with the same bonds have different band gaps

**Question**

In cubic and hexagonal silicon carbide every silicon atom has four carbon neighbours at the corners of a tetrahedron, and every carbon atom has four silicon neighbours. The bond lengths and angles are practically the same. I picture the band gap as the separation between bonding and antibonding states, so the same bonds should give the same gap. Yet the gap is roughly 2.4 eV in the cubic polytype 3C and roughly 3.3 eV in the hexagonal polytype 4H.

I also tried a small model with one orbital per atom and hopping between nearest neighbours. It gave the same gap for every stacking. Is the model wrong, or does the difference come merely from the larger unit cell of the hexagonal crystals, which folds the bands?

**Answer**

Your model calculation is right, but its conclusion does not carry over to the crystal. The model keeps too little information to detect the stacking. The crystal potential does contain that information, and band folding alone cannot change a gap. To separate these points, I take ideal tetrahedra throughout, so that no difference in bond length or angle can interfere.

**What the stackings share**

Call the two kinds of atom A and B, and the bond length d. In each bilayer, a B atom sits directly above an A atom at height d. Its other three bonds go up to the next bilayer. Each makes an angle of cosine −1/3 with the bond pointing down, so it rises by d/3 and runs sideways by

d √(1 − 1/9) = (2√2/3) d.

The spacing between bilayers is therefore

h = d + d/3 = 4d/3.

Let a₁ and a₂ be in-plane lattice vectors of length a, 60° apart. The sideways parts of the three bonds are δ, δ − a₁ and δ − a₂, or all three reversed, with δ = (a₁ + a₂)/3. Since |a₁ + a₂| = √3 a, we have |δ| = a/√3, and hence

a = √3 (2√2/3) d = √(8/3) d.

Going from bilayer n to bilayer n+1, the crystal shifts sideways by σₙδ, with σₙ = +1 or −1. The repeating sequences are + for 3C, +− for 2H and ++−− for 4H. Reversing a shift reverses the sideways parts of three bonds but leaves all bond lengths and angles unchanged.

The second neighbours also agree in number and distance. Six lie in the same plane at distance a. Three lie above and three below, at

√(h² + |δ|²) = d √(16/9 + 8/9) = √(8/3) d = a.

The difference appears one step further out. Take a B atom at height d and the A atoms two bilayers up, at height 2h = 8d/3. The vertical separation is 5d/3. If the two intervening shifts are opposite, they cancel, and one A atom lies directly overhead at distance 5d/3. If they are equal, the nearest such A atom is displaced sideways by |δ|, at distance

d √(25/9 + 8/9) = (√33/3) d ≈ 1.91 d.

Each atom thus has 0 unlike neighbours at 5d/3 in 3C and 1 in 2H. In 4H half the atoms have one, an average of 0.5.

**Why the one-orbital model cannot see this**

Give A and B the site energies +D and −D, with D > 0, and let t be the hopping along a bond. Fix the in-plane wavevector and take out the in-plane Bloch phase. The three slanted bonds then add up to one number,

g = exp(ik·δ) + exp[ik·(δ − a₁)] + exp[ik·(δ − a₂)] = |g| exp(iφ).

A reversed shift replaces g by its complex conjugate. With amplitudes αₙ on A and βₙ on B, the equations are

(E − D) αₙ = t βₙ + t |g| exp(−iσₙ₋₁φ) βₙ₋₁

(E + D) βₙ = t αₙ + t |g| exp(iσₙφ) αₙ₊₁.

The stacking enters through the phases ±φ alone. Define angles by χₙ₊₁ = χₙ + σₙφ and write

αₙ = exp(−iχₙ) pₙ, βₙ = exp(−iχₙ) qₙ.

In the second equation the factor exp(iσₙφ) exp(−iχₙ₊₁) equals exp(−iχₙ). In the first, exp(−iσₙ₋₁φ) exp(−iχₙ₋₁) also equals exp(−iχₙ). This common factor cancels, leaving

(E − D) pₙ = t qₙ + t |g| qₙ₋₁

(E + D) qₙ = t pₙ + t |g| pₙ₊₁.

No σₙ remains. Insert pₙ = p exp(inθ) and qₙ = q exp(inθ):

(E − D) p = t [1 + |g| exp(−iθ)] q

(E + D) q = t [1 + |g| exp(iθ)] p.

Substituting one equation into the other gives

E² = D² + t² (1 + |g|² + 2|g| cos θ).

The stacking survives in the relation between θ and the vertical wavevector. A cell of N bilayers must satisfy αₙ₊N = exp(ik_z N h) αₙ, while the total change of χ over the cell is φ Σσₙ. Therefore

θ = (k_z N h + φ Σσₙ + 2πm)/N, m = 0, …, N − 1.

As k_z runs over its period and m over its values, θ covers the full circle for every stacking. The set of energies is thus the same for all of them.

To find the gap, note that the bracket in E² is smallest at θ = π, where it equals (1 − |g|)². It vanishes if |g| = 1. The in-plane point M, with k·a₁ = π and k·a₂ = 0, provides this: apart from a common phase, g = 1 − 1 + 1 = 1. The highest negative level is then −D and the lowest positive one +D. With the lower half of the states filled, the gap is

E_gap = 2D.

For D = 1.5 eV and t = 2.0 eV this is 3.0 eV in 3C, 2H and 4H alike. Direct diagonalization of the Hamiltonians built from the atomic positions confirms it.

The argument needs neighbouring bilayers to be linked by a single number g, whose phase can be moved into the wavefunctions. With several orbitals per atom the link is in general a matrix, and one phase per bilayer need not remove its dependence on orientation. A hop across two bilayers makes the sets of energies differ, because its length depends on whether the shifts cancel. A hop t₃ = 0.5 eV at distance 5d/3 raises the top level of 2H at Γ from √(D² + (4t)²) = 8.14 eV to √(D² + (4t + t₃)²) = 8.63 eV and leaves 3C unchanged. The gap itself is more robust in this model: hops between unlike atoms keep E² ≥ D², and with that t₃ the gap of 2H is still 2D, reached where |g| = 1 + t₃/t at k_z = 0. So the equality of the spectra belongs to this restricted model, not to tetrahedral crystals in general.

**How stacking enters the crystal potential**

Now build the potential from identical atoms in every polytype. Let v_s(r) be the fixed, local potential of an atom of kind s = A or B. The Fourier coefficient at a reciprocal lattice vector G is

V(G) = (1/Ω) ∫ V(r) exp(−iG·r) d³r,

with the integral over one cell of volume Ω. Since V(r) is a sum over atoms in all cells, the periodic images turn the cell integral into an integral over all space for each atom of one cell. Moving the origin to atom j brings out a factor exp(−iG·r_j):

V(G) = (1/Ω) Σ_j exp(−iG·r_j) ∫ v_s(r) exp(−iG·r) d³r.

Let Ω₀ be the volume per atom, so that Ω = 2NΩ₀, and define u_s(G) as the last integral divided by Ω₀. Bilayer n has its A atom at Rₙ and its B atom a height d above. Hence

V(G) = ½ [u_A(G) + u_B(G) exp(−iG_z d)] S(G)

S(G) = (1/N) Σₙ exp(−iG·Rₙ).

The square bracket describes the contents of one bilayer. The factor S describes how the bilayers are stacked.

For 2H take R₀ = 0 and R₁ = δ + h ẑ. Label G by integers (m₁, m₂, m₃). Then G·δ = 2π(m₁ + m₂)/3, and because the cell height is 2h, G_z h = πm₃. With η = (m₁ + m₂)/3 + m₃/2,

S = ½ [1 + exp(−2πiη)], |S|² = cos²(πη).

In 3C one bilayer suffices as a cell, with δ + h ẑ as its third lattice vector. Its allowed vectors obey G·(δ + h ẑ) = 2πl with l an integer, so

G_z h = 2π [l − (m₁ + m₂)/3].

If m₁ + m₂ is a multiple of 3, the non-zero coefficients of 2H and 3C lie at the same places and are equal. Otherwise 3C needs G_z h/(2π) to lie one third away from an integer, whereas 2H needs an integer or half-integer. These never coincide. The two crystals therefore scatter electrons through different wavevectors.

**From the potential to the gap**

Write the electron state as ψ = Σ c_G exp[i(k + G)·r]. Inserting it into (−½∇² + V)ψ = Eψ and collecting the factor of each plane wave gives, in atomic units,

½|k + G|² c_G + Σ_G′ V(G − G′) c_G′ = E c_G.

A simple limit shows what a coefficient does. Suppose two plane waves differing by G have the same kinetic energy ε, and all others are far away in energy. Measuring from the average potential, the equations reduce to

(ε − E)² = |V(G)|², so E = ε ± |V(G)|.

The splitting is 2|V(G)|. A crystal lacking that coefficient has no such splitting at this order. In the actual crystals many waves mix, so this splitting is not the fundamental gap, and the full equation must be solved.

It also answers the folding question. If 3C is described with a cell of three bilayers, extra reciprocal vectors appear, but for them

S = ⅓ [1 + exp(−ix) + exp(−2ix)] = 0,

where x = G·(δ + h ẑ) is a multiple of 2π/3 but not of 2π. The equation then separates into three independent sets, which are the old bands at three old wavevectors. Energies are relabelled, not shifted.

**A worked model**

Take a nameless AB crystal with d = 2.3 Å, eight valence electrons per AB pair and the form factors

u_A = [−P(1 − q²/Q²) + B₀] exp(−bq²)

u_B = [−P(1 − q²/Q²) − B₀] exp(−bq²),

where q = |G|, P = 20 eV, B₀ = 5 eV, Q = 2.7 Å⁻¹ and b = 0.20 Å². The same atoms are used in each stacking.

Consider G = (1,0,0) in 2H, with q = 1.932 Å⁻¹ and, before rounding q, q² = 3.731 Å⁻². Here G_z = 0, so B₀ cancels in the bracket:

½(u_A + u_B) = −20 × (1 − 3.731/7.29) × exp(−0.746) ≈ −4.63 eV.

Since |S|² = 0.25, the coefficient has magnitude 4.63 × 0.5 ≈ 2.31 eV. In 3C this wavevector is absent. By contrast, (0,0,2) of 2H coincides with the cubic (111) vector along the stacking axis, and both crystals have |V| = 3.01 eV there.

Solving the plane-wave equation with a kinetic-energy cutoff of 100 eV gives these gaps:

3C: 4.24 eV
2H: 4.47 eV
4H: 4.43 eV

Raising the cutoff to 150 eV, at the same band-edge wavevectors, gives 4.31, 4.52 and 4.49 eV. The individual gaps thus move by up to about 0.08 eV, but the differences from 3C are steadier. For 2H the difference changes from 0.23 eV (0.0084 hartree) to 0.21 eV, and for 4H from 0.19 to 0.18 eV. The cubic–hexagonal differences exceed their basis-set changes by more than a factor of five, a condition that was tested. At 220 eV the gaps are 4.32, 4.52 and 4.49 eV, within 0.005 eV of the 150 eV values, so the 100 eV gaps are low by 0.06 to 0.08 eV. The difference between 2H and 4H is only about 0.03 eV at both larger cutoffs. The tripled cubic cell again gives 4.24 eV, as the folding argument requires.

The bands do not simply move apart rigidly. At the 100 eV cutoff, and measured from each crystal's own valence top at Γ, the lowest empty level at Γ is at 5.57 eV in 3C and at 4.63 eV in 2H. Part of this difference is only folding: the Γ point of 2H also contains the cubic L point on the stacking axis, where the lowest empty level of 3C is at 5.10 eV. The remaining fall, from 5.10 to 4.63 eV, is a real effect of the stacking, and it occurs although the gap rises; about 0.09 eV of it is the rise of the 2H valence top relative to that of 3C. The cubic conduction minimum is at X, at 4.24 eV. At that same wavevector the lowest empty level of 2H is at 4.56 eV, which is 0.32 eV higher. The 2H minimum found is instead at M, at 4.47 eV. These levels shift by up to 0.08 eV in a larger basis (at 220 eV the fall is 0.49 eV and the rise at X is 0.31 eV), without changing their order. The gap is set by a competition between different parts of the band structure, and stacking changes the terms of that competition.

**What this says about SiC**

The model shows that stacking alone can change the gap when atoms and bonds are identical; it does not predict the gaps of SiC. Its hexagonal gaps are larger by about 0.2 eV, whereas the rough values in your question differ by about 0.9 eV. Its bond length and potential are not those of SiC, and the difference is sensitive to them: sampled at a few symmetry points, the 2H minus 3C difference becomes about +0.6 eV for P = 15 eV and about −0.2 eV for B₀ = 0. It also omits the rearrangement of charge between polytypes, small departures from ideal tetrahedra, spin–orbit coupling and the many-electron corrections needed for quantitative gaps.

Nor does the derivation fix the sign of the difference. That depends on the atomic potentials, and for particular potentials two gaps could coincide by accident. What fails is the inference from equal bonds to equal gaps: the bonds fix the immediate surroundings of each atom, while the band edges belong to electron waves that extend through the whole stacking. The remaining values for the three stackings are in the numerical output below. In its line beginning "potential", the letters A and B stand for the parameters P and B₀, not for the two kinds of atom.

Computed results

```
bond length = 2.300 angstrom, bond angle = 109.47 degrees
bilayer spacing = 3.0667 angstrom, a_h = 3.7559 angstrom
third-neighbour distance 5d/3 = 3.8333 angstrom
potential: A = 20.0 eV, B = 5.0 eV, Q = 2.70 1/angstrom, b = 0.20 angstrom^2
3C: bonds 4, second neighbours 12, unlike atoms at 5d/3 per atom 0.0
2H: bonds 4, second neighbours 12, unlike atoms at 5d/3 per atom 1.0
4H: bonds 4, second neighbours 12, unlike atoms at 5d/3 per atom 0.5
one-orbital model: D = 1.5 eV, t = 2.0 eV
3C: one-orbital nearest-neighbour gap = 3.0000 eV
2H: one-orbital nearest-neighbour gap = 3.0000 eV
4H: one-orbital nearest-neighbour gap = 3.0000 eV
2H G=(1, 0, 0): q = 1.932 1/angstrom, |S|^2 = 0.250, |V| = 2.314 eV
2H G=(0, 0, 2): q = 2.049 1/angstrom, |S|^2 = 1.000, |V| = 3.007 eV
2H G=(1, 0, 1): q = 2.187 1/angstrom, |S|^2 = 0.750, |V| = 1.770 eV
2H G=(1, 0, 2): q = 2.816 1/angstrom, |S|^2 = 0.250, |V| = 0.384 eV
2H G=(0, 0, 1): q = 1.024 1/angstrom, |S|^2 = 0.000, |V| = 0.000 eV
2H G=(1, 1, 0): q = 1.932 1/angstrom, |S|^2 = 0.250, |V| = 2.314 eV
3C cubic G=111: q = 2.049 1/angstrom, |V| = 3.007 eV
3C cubic G=200: q = 2.366 1/angstrom, |V| = 1.632 eV
plane-wave cutoffs = 100 and 150 eV
3C: gap = 4.236 eV (larger basis 4.313 eV)
3C: conduction minimum at reciprocal fractions (0.500, 0.000, 0.500)
3C: lowest empty level above valence top, eV: Gamma 5.567, X 4.236, L 5.103
2H: gap = 4.466 eV (larger basis 4.519 eV)
2H: conduction minimum at reciprocal fractions (0.500, 0.000, 0.000)
2H: lowest empty level above valence top, eV: Gamma 4.629, M 4.466, K 4.982
4H: gap = 4.429 eV (larger basis 4.489 eV)
4H: conduction minimum at reciprocal fractions (0.507, -0.000, 0.001)
4H: lowest empty level above valence top, eV: Gamma 4.858, M 4.429, K 5.333
2H minus 3C gap = +0.229 eV (larger basis +0.207 eV)
4H minus 3C gap = +0.193 eV (larger basis +0.176 eV)
2H minus 3C gap = +0.00843 hartree
3C gap in tripled cell = 4.236 eV
2H lowest empty level at the 3C minimum wavevector = 4.560 eV
```
